# Slab surface energies: thickness drift and its removal by a linear fit: a program that tests the result

```python
# Result under test: slab energies obey E(N) = N*e + 2*A*gamma + (vanishing term),
# where e is the bulk energy per layer in the slab's OWN numerical settings.
# A reference e_ref different from e makes [E(N) - N*e_ref]/(2A) drift by
# (e - e_ref)/(2A) per layer; a line fitted to E(N) needs no reference.
# Model: simple cubic metal, one orbital per atom, hopping -t, half filled (mu = 0),
# Fermi smearing kT. N = layers, A = a^2 = area per surface atom.
# "Energy" means electronic free energy per surface cell, both spins, in eV.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

t = 2.0            # hopping, eV
a = 0.3            # atomic spacing, nm
kT = 0.4           # smearing, eV
n_plane = 8        # in-plane k points per direction used for the slabs
area = a**2
to_J = const.e * 1e18                 # eV/nm^2 -> J/m^2
kT_room = const.k * 300 / const.e     # eV


def free_energy(levels, smear):
    return -2 * smear * np.logaddexp(0, -levels / smear)


def plane_levels(n):
    c = -2 * t * np.cos(2 * np.pi * np.arange(n) / n)
    return (c[:, None] + c[None, :]).ravel()


def chain_matrix(layers, end_hop=t):
    hops = np.full(layers - 1, t)
    hops[0] = hops[-1] = end_hop
    return -np.diag(hops, 1) - np.diag(hops, -1)


def slab_energy(layers, n, smear, end_hop=t):
    z_levels = np.linalg.eigvalsh(chain_matrix(layers, end_hop))
    levels = z_levels[:, None] + plane_levels(n)[None, :]
    return free_energy(levels, smear).sum() / n**2


def bulk_levels(n, n_z):
    z = -2 * t * np.cos(2 * np.pi * np.arange(n_z) / n_z)
    return z[:, None] + plane_levels(n)[None, :]


def bulk_energy(n, n_z, smear):
    return free_energy(bulk_levels(n, n_z), smear).mean()


def edge_term(n, smear):
    p = plane_levels(n)
    return 0.5 * (free_energy(p - 2*t, smear) + free_energy(p + 2*t, smear)).mean()


def surface_excess(n, smear, n_z=400):
    """Derived formula for 2*A*gamma in eV."""
    return bulk_energy(n, n_z, smear) - edge_term(n, smear)


# Real-space slab, periodic in the plane: checks k-space energy and neutrality
L, n_test = 4, 5
ring4 = -t * (np.roll(np.eye(L), 1, 0) + np.roll(np.eye(L), -1, 0))
I4, Iz = np.eye(L), np.eye(n_test)
H = (np.kron(np.kron(ring4, I4), Iz) + np.kron(np.kron(I4, ring4), Iz)
     + np.kron(np.kron(I4, I4), chain_matrix(n_test)))
lev, vec = np.linalg.eigh(H)
fermi = 0.5 * (1 - np.tanh(lev / (2 * kT)))
site_charge = 2 * (vec**2 @ fermi)
assert np.allclose(site_charge, 1, atol=1e-9)
assert abs(free_energy(lev, kT).sum() / L**2 - slab_energy(n_test, L, kT)) < 1e-9

# Exact identity: open slab of N layers against bulk with 2N+2 perpendicular points
for N in (2, 3, 7, 12):
    rhs = (N + 1) * bulk_energy(n_plane, 2*N + 2, kT) - edge_term(n_plane, kT)
    assert abs(slab_energy(N, n_plane, kT) - rhs) < 1e-9

# Slab series, straight-line fit, and three bulk references
N_list = np.arange(12, 25)
E = np.array([slab_energy(N, n_plane, kT) for N in N_list])
slope, intercept = np.polyfit(N_list, E, 1)
e_equal = bulk_energy(n_plane, n_plane, kT)
e_dense = bulk_energy(48, 48, kT)
e_match = bulk_energy(n_plane, 400, kT)
excess = surface_excess(n_plane, kT)
assert abs(slope - e_match) < 3e-5
assert abs(intercept - excess) < 1e-3
assert abs(e_match - e_equal) > 1e-3


def gamma_est(e_ref):
    return (E - N_list * e_ref) / (2 * area) * to_J


g_equal, g_dense, g_match = map(gamma_est, (e_equal, e_dense, e_match))
drifts = []
for g, ref in ((g_equal, e_equal), (g_dense, e_dense), (g_match, e_match)):
    drift = np.polyfit(N_list, g, 1)[0]
    predicted = (e_match - ref) / (2 * area) * to_J
    assert abs(drift - predicted) < 3e-5 / (2 * area) * to_J
    drifts.append(drift)

# Surface energy from its definition: cut a closed ring of 40 layers open
M = 40
ring = chain_matrix(M)
ring[0, -1] = ring[-1, 0] = -t
ring_lev = np.linalg.eigvalsh(ring)[:, None] + plane_levels(n_plane)[None, :]
E_ring = free_energy(ring_lev, kT).sum() / n_plane**2
cleavage = slab_energy(M, n_plane, kT) - E_ring
assert abs(cleavage - excess) < 1e-4

# Noise in the slab energies: error law of the intercept against random trials
sigma = 1e-3
m, N_mean = len(N_list), N_list.mean()
S = ((N_list - N_mean)**2).sum()
noise_law = sigma * np.sqrt(1 / m + N_mean**2 / S)
rng = np.random.default_rng(7)
trials = E[:, None] + sigma * rng.standard_normal((m, 20000))
noise_seen = np.polyfit(N_list, trials, 1)[1].std()
assert abs(noise_seen / noise_law - 1) < 0.03

# Failure 1: in-plane mesh changed to 6x6 from N = 18 on
E_mixed = np.array([slab_energy(N, n_plane if N < 18 else 6, kT) for N in N_list])
intercept_mixed = np.polyfit(N_list, E_mixed, 1)[1]
assert abs(intercept_mixed - excess) > 2e-3

# Failure 2: weak smearing (300 K) leaves quantum-size scatter about the line
E_cold = np.array([slab_energy(N, n_plane, kT_room) for N in N_list])
fit_cold = np.polyfit(N_list, E_cold, 1)
rms_cold = np.std(E_cold - np.polyval(fit_cold, N_list))
rms_warm = np.std(E - slope * N_list - intercept)
assert rms_cold > 10 * rms_warm
excess_cold = surface_excess(n_plane, kT_room, 4000)

# Sizes of neglected effects, on denser in-plane meshes
excess_dense = surface_excess(48, kT)
excess_room = surface_excess(96, kT_room)
q, p = 3.0, 9.0    # decay of hopping and of pair repulsion per relative stretch
lv = bulk_levels(48, 48)
band_internal = (lv * (1 - np.tanh(lv / (2 * kT)))).mean()
bond_rep = q * abs(band_internal) / (3 * p)   # bulk in equilibrium at spacing a


def relaxed_energy(r):
    hop = t * np.exp(-q * (r - 1))
    return slab_energy(16, 24, kT, hop) + 2 * bond_rep * np.exp(-p * (r - 1))


best = minimize_scalar(relaxed_energy, bounds=(0.85, 1.15), method="bounded")
assert 0.86 < best.x < 1.14 and best.fun <= relaxed_energy(1.0)
relax_gain = (relaxed_energy(1.0) - best.fun) / (2 * area) * to_J
# Classical independent atoms: a surface atom loses one of two perpendicular springs
vib_shift = -0.5 * kT_room * np.log(2) / area * to_J


def J(x):
    return x / (2 * area) * to_J


print(f"hopping t = {t:.1f} eV, spacing a = {a:.1f} nm, smearing kT = {kT:.1f} eV")
print(f"filled band width 6t = {6*t:.1f} eV; area A = {area:.2f} nm^2")
print(f"1 eV/nm^2 = {to_J:.5f} J/m^2; slab in-plane mesh {n_plane}x{n_plane}")
print("bulk energy per atom (eV):")
print(f"  8x8x8 {e_equal:.5f}; 48x48x48 {e_dense:.5f}; 8x8x400 {e_match:.5f}")
print("N, E(N) in eV, then gamma_N in J/m^2 with these three references:")
for i, N in enumerate(N_list):
    print(f"  {N:2d} {E[i]:11.5f} {g_equal[i]:8.4f} {g_dense[i]:8.4f} {g_match[i]:8.4f}")
print("drift of gamma_N per layer (J/m^2), same order:")
print("  " + "  ".join(f"{d:.6f}" for d in drifts))
print(f"fit slope = {slope:.5f} eV per layer")
print(f"fit intercept 2A*gamma = {intercept:.5f} eV")
print(f"surface formula 2A*gamma = {excess:.5f} eV")
print(f"cut ring of {M} layers 2A*gamma = {cleavage:.5f} eV")
print(f"gamma from fit = {intercept/(2*area):.4f} eV/nm^2 = {J(intercept):.4f} J/m^2")
print(f"rms scatter about fit = {1e3*rms_warm:.4f} meV")
print(f"noise {1e3*sigma:.1f} meV per slab: intercept deviation, law {1e3*noise_law:.3f} meV")
print(f"  same from random trials {1e3*noise_seen:.3f} meV")
print(f"mesh 6x6 from N=18 on: fitted gamma = {J(intercept_mixed):.4f} J/m^2")
print(f"smearing at 300 K = {kT_room:.5f} eV; rms scatter = {1e3*rms_cold:.3f} meV")
print(f"  8x8 gamma at 300 K: fit {J(fit_cold[1]):.4f}, formula {J(excess_cold):.4f} J/m^2")
print(f"gamma, 48x48 in-plane mesh, kT = {kT:.1f} eV: {J(excess_dense):.4f} J/m^2")
print(f"gamma, 96x96 in-plane mesh, 300 K: {J(excess_room):.4f} J/m^2")
print("neglected effects:")
print(f"  decay constants: hopping q = {q:.0f}, repulsion p = {p:.0f}")
print(f"  pair repulsion per bond = {bond_rep:.4f} eV; shifts gamma by {-J(bond_rep):.4f} J/m^2")
print(f"  outer spacing relaxes by {100*(best.x-1):.2f} %; lowers gamma by {relax_gain:.4f} J/m^2")
print(f"  surface vibrations at 300 K shift gamma by {vib_shift:.4f} J/m^2")
print("tests ok")
```

It prints:

```
hopping t = 2.0 eV, spacing a = 0.3 nm, smearing kT = 0.4 eV
filled band width 6t = 12.0 eV; area A = 0.09 nm^2
1 eV/nm^2 = 0.16022 J/m^2; slab in-plane mesh 8x8
bulk energy per atom (eV):
  8x8x8 -4.03580; 48x48x48 -4.04724; 8x8x400 -4.04425
N, E(N) in eV, then gamma_N in J/m^2 with these three references:
  12   -47.84903   0.5167   0.6390   0.6071
  13   -51.89308   0.5094   0.6418   0.6072
  14   -55.93742   0.5018   0.6444   0.6072
  15   -59.98163   0.4943   0.6471   0.6072
  16   -64.02590   0.4867   0.6497   0.6072
  17   -68.07015   0.4792   0.6524   0.6072
  18   -72.11441   0.4717   0.6550   0.6072
  19   -76.15866   0.4642   0.6577   0.6072
  20   -80.20291   0.4566   0.6604   0.6072
  21   -84.24716   0.4491   0.6630   0.6072
  22   -88.29142   0.4416   0.6657   0.6072
  23   -92.33567   0.4341   0.6683   0.6072
  24   -96.37992   0.4265   0.6710   0.6072
drift of gamma_N per layer (J/m^2), same order:
  -0.007524  0.002662  0.000003
fit slope = -4.04425 eV per layer
fit intercept 2A*gamma = 0.68208 eV
surface formula 2A*gamma = 0.68215 eV
cut ring of 40 layers 2A*gamma = 0.68215 eV
gamma from fit = 3.7893 eV/nm^2 = 0.6071 J/m^2
rms scatter about fit = 0.0421 meV
noise 1.0 meV per slab: intercept deviation, law 1.363 meV
  same from random trials 1.361 meV
mesh 6x6 from N=18 on: fitted gamma = 0.8807 J/m^2
smearing at 300 K = 0.02585 eV; rms scatter = 17.157 meV
  8x8 gamma at 300 K: fit 0.6009, formula 0.6090 J/m^2
gamma, 48x48 in-plane mesh, kT = 0.4 eV: 0.6071 J/m^2
gamma, 96x96 in-plane mesh, 300 K: 0.6147 J/m^2
neglected effects:
  decay constants: hopping q = 3, repulsion p = 9
  pair repulsion per bond = 0.4413 eV; shifts gamma by -0.3928 J/m^2
  outer spacing relaxes by -1.82 %; lowers gamma by 0.0044 J/m^2
  surface vibrations at 300 K shift gamma by -0.0159 J/m^2
tests ok
```
